# Why lattice dressing suppresses coherent tunnelling between two defect states: verification in Python

```python
"""
Result under test: lattice dressing reduces the coherent coupling V of two
resonant defect states to
    V_eff = V * exp(-1/2 * sum_q S_q * coth(E_q / 2kT)).
S_q: Huang-Rhys factor of the RELATIVE lattice shift of mode q, S = sum S_q.
E_q: phonon energy.  D: operator that displaces the lattice between the sites.
The mean of D is the actual coupling at T > 0 only for many weakly coupled
modes of different frequencies. The remainder of D gives incoherent hopping at
the rate k.
Energies are in eV; times in the integrals are in hbar/eV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh
from scipy.optimize import brentq
from scipy.special import eval_laguerre, i0, gammaln

kB = const.k / const.e
hbar = const.hbar / const.e

# Rough parameters for two electron traps in amorphous SiO2. The phonon band
# leaves out the acoustic modes below 40 meV. Even weak coupling to them can
# bring the coherent frequency at 300 K below the hopping rate.
V = 3e-3
S_site = 10.0
S = 2 * S_site
E_mid, E_half = 0.060, 0.020
distance_nm = 1.0
field_MV_cm = 1.0
T_room = 300.0


def coth(x):
    return 1 / np.tanh(x)


# ---------- exact spectrum of two sites and one relative mode ----------
sx = np.array([[0., 1.], [1., 0.]])
sz = np.diag([1., -1.])


def ladder(size):
    return np.diag(np.sqrt(np.arange(1, size)), 1)


def exact_levels(S_rel, v, size=120):
    """Undressed basis, energies in units of the phonon energy."""
    b = ladder(size)
    number = np.diag(np.arange(size, dtype=float))
    H = (np.kron(np.eye(2), number) + v * np.kron(sx, np.eye(size))
         + 0.5 * np.sqrt(S_rel) * np.kron(sz, b + b.T))
    return eigh(H)


def exact_ratio(v):
    levels = exact_levels(S, v)[0]
    return (levels[1] - levels[0]) / (2 * v * np.exp(-S / 2))


v_ratio = V / E_mid
ratio_example = exact_ratio(v_ratio)
ratio_double = exact_ratio(2 * v_ratio)
ratio_large = exact_ratio(3.0)
assert abs(ratio_example - 1) < 0.01
# The relative correction to the dressed splitting is quadratic in V.
assert abs((ratio_double - 1) / (ratio_example - 1) - 4) < 0.2
# Outside the small-V regime the dressed formula fails.
assert ratio_large > 1.5

# Excited doublets: size and sign of the tunnelling element
v_small = 0.01
levels, states = exact_levels(S, v_small)
size = len(levels) // 2
parity = np.kron(sx, np.diag((-1.0) ** np.arange(size)))
doublets = []
for n in range(4):
    lower = states[:, 2 * n]
    sign = -np.sign(lower @ parity @ lower) * (-1) ** n
    gap = levels[2 * n + 1] - levels[2 * n]
    doublets.append(sign * gap / (2 * v_small * np.exp(-S / 2)))
    assert abs(doublets[n] / eval_laguerre(n, S) - 1) < 5e-3


# Two local modes: only the relative shift suppresses the splitting
def two_mode_gap(shift_1, shift_2, v, size=16):
    b, one = ladder(size), np.eye(size)
    x_modes = [np.kron(b + b.T, one), np.kron(one, b + b.T)]
    number = np.diag(np.arange(size, dtype=float))
    H = np.kron(np.eye(2), np.kron(number, one) + np.kron(one, number))
    H = H + v * np.kron(sx, np.eye(size**2))
    for site, shifts in enumerate((shift_1, shift_2)):
        projector = np.zeros((2, 2))
        projector[site, site] = 1
        for g, x in zip(shifts, x_modes):
            H = H + g * np.kron(projector, x)
    e = eigh(H, eigvals_only=True, subset_by_index=[0, 1])
    return e[1] - e[0]


gap_local = two_mode_gap((1, 0), (0, 1), v_small) / (2 * v_small)
gap_common = two_mode_gap((1, 0), (1, 0), v_small) / (2 * v_small)
assert abs(gap_local / np.exp(-1.0) - 1) < 2e-3
assert abs(gap_common - 1) < 1e-6

# ---------- displacement operator: sidebands and thermal moments ----------
M = 240
b = ladder(M)
D = expm(np.sqrt(S) * (b.T - b))
m = np.arange(M)
poisson = np.exp(-S + m * np.log(S) - gammaln(m + 1))
assert np.max(np.abs(D[:, 0]**2 - poisson)) < 1e-9
mean_phonons = np.sum(m * D[:, 0]**2)
assert abs(mean_phonons - S) < 1e-6

x_room = E_mid / (kB * T_room)
p = np.exp(-x_room * m)
p /= p.sum()
mean_D = np.sum(p * np.diag(D))
mean_D2 = np.sum(p * np.diag(D)**2)
# Tolerances allow for rounding in the matrix exponential.
assert abs(mean_D / np.exp(-S / 2 * coth(x_room / 2)) - 1) < 1e-5
second_moment = np.exp(-S * coth(x_room / 2)) * i0(S / np.sinh(x_room / 2))
assert abs(mean_D2 / second_moment - 1) < 1e-5
for phase in (0.1, 0.3, 0.6):
    trace = np.sum(np.abs(D)**2 * p[None, :]
                   * np.exp(1j * phase * (m[None, :] - m[:, None])))
    closed = np.exp(-S * (coth(x_room / 2) * (1 - np.cos(phase))
                          + 1j * np.sin(phase)))
    assert abs(trace - closed) < 1e-8


# ---------- many modes: does the thermal mean become the coupling? ----------
def discrete_band(count):
    u = (np.arange(count) + 0.5) / count * 2 - 1
    weight = 1 - u**2
    return E_mid + E_half * u, S * weight / weight.sum()


def relative_spread(count, T):
    E, s = discrete_band(count)
    return np.sqrt(np.prod(i0(s / np.sinh(E / (2 * kB * T)))) - 1)


rng = np.random.default_rng(7)
modes, samples = 4000, 500
E_d, s_d = discrete_band(modes)
occupation = rng.geometric(1 - np.exp(-E_d / (kB * T_room)),
                           size=(samples, modes)) - 1
log_D = np.sum(np.log(eval_laguerre(occupation, s_d)), axis=1) - S / 2
log_mean = -0.5 * np.sum(s_d * coth(E_d / (2 * kB * T_room)))
sampled = np.exp(log_D - log_mean)
spread = relative_spread(modes, T_room)
assert abs(sampled.mean() - 1) < 5 * spread / np.sqrt(samples)
assert abs(sampled.std() / spread - 1) < 0.2

# ---------- continuous band: coherent coupling and hopping ----------
u, w = np.polynomial.legendre.leggauss(200)
E_q = E_mid + E_half * u
S_q = S * 0.75 * (1 - u**2) * w
dt = 0.02 / E_mid
time = np.arange(0, 100 / E_half, dt)
cosines = np.cos(np.outer(time, E_q))


def overlap(T, scale=1.0):
    return np.exp(-0.5 * scale * np.sum(S_q * coth(E_q / (2 * kB * T))))


def line_integral(values):
    return dt * (2 * np.sum(values) - values[0])


def hopping(T, bias=0.0):
    f = cosines @ (S_q / np.sinh(E_q / (2 * kB * T)))
    integral = line_integral(np.expm1(f) * np.cos(bias * time))
    return V**2 / hbar * overlap(T)**2 * np.exp(bias / (2*kB*T)) * integral


def hopping_real_time(T, bias):
    c = S_q * coth(E_q / (2 * kB * T))
    sines = np.sin(np.outer(time, E_q))
    G = np.exp(-c.sum() + cosines @ c - 1j * (sines @ S_q))
    values = np.real((G - np.exp(-c.sum())) * np.exp(1j * bias * time))
    return V**2 / hbar * line_integral(values)


bias = field_MV_cm * 1e8 * distance_nm * 1e-9
for energy in (0.0, bias):
    assert abs(hopping_real_time(T_room, energy)
               / hopping(T_room, energy) - 1) < 1e-5


def coherent_frequency(T):
    return 2 * V * overlap(T) / hbar


T_cross = brentq(lambda T: np.log(coherent_frequency(T) / hopping(T)),
                 200, 500)
assert hopping(77.) < hopping(300.) < hopping(400.)

# ---------- neglected effects ----------
# Bias: test of the largest coherent transfer on a plain two-level system
H2 = np.array([[1.5, 1.0], [1.0, -1.5]])
transfer = max(abs(expm(-1j * H2 * t)[1, 0])**2
               for t in np.linspace(0, 2, 401))
assert abs(transfer - 4 / (4 + 9)) < 1e-3
two_V_eff = 2 * V * overlap(T_room)
max_transfer = two_V_eff**2 / (two_V_eff**2 + bias**2)
field_limit = two_V_eff / (distance_nm * 1e-7)

# Softer local mode in the occupied state, same shift of the minimum
soft = 0.8
grid = np.linspace(-15, 20, 7001)
shift = np.sqrt(2 * S_site)


def gaussian(r, centre):
    return (r / np.pi)**0.25 * np.exp(-r * (grid - centre)**2 / 2)


step = grid[1] - grid[0]
ov_soft = np.sum(gaussian(1, 0) * gaussian(soft, shift)) * step
ov_same = np.sum(gaussian(1, 0) * gaussian(1, shift)) * step
ov_formula = (np.sqrt(2 * np.sqrt(soft) / (1 + soft))
              * np.exp(-S_site * soft / (1 + soft)))
assert abs(ov_soft / ov_formula - 1) < 1e-8
soft_factor = (ov_soft / ov_same)**2

S_extra, E_extra = 0.5, 0.010
extra_factor = np.exp(-S_extra / 2 * coth(E_extra / (2 * kB * T_room)))
mass, depth = 0.5, 2.5
kappa = np.sqrt(2 * mass * const.m_e * depth * const.e) / const.hbar * 1e-9

# ---------- output ----------
print(f"bare coupling V: {V*1e3:.2f} meV")
print(f"Huang-Rhys factor per trap: {S_site:.1f}; relative total S: {S:.1f}")
print(f"phonon band: {(E_mid-E_half)*1e3:.0f} to "
      f"{(E_mid+E_half)*1e3:.0f} meV, centre {E_mid*1e3:.0f} meV")
print(f"relaxation energy per trap: {S_site*E_mid:.2f} eV")
print(f"total relaxation energy of transfer: {np.sum(S_q*E_q):.2f} eV")
print(f"T=0 overlap exp(-S/2): {np.exp(-S/2):.4e}")
print(f"T=0 V_eff: {V*np.exp(-S/2)*1e9:.2f} neV")
print(f"T=0 zero-phonon share of strength: {np.exp(-S):.3e}")
print(f"T=0 mean number of phonons in D|0>: {mean_phonons:.3f}")
for T in (77., 300., 400.):
    print(f"T={T:.0f} K: overlap {overlap(T):.4e}, "
          f"V_eff {V*overlap(T)*1e9:.4g} neV")
    print(f"T={T:.0f} K: coherent angular frequency "
          f"{coherent_frequency(T):.3e} 1/s, hopping {hopping(T):.3e} 1/s")
period = 2 * np.pi / coherent_frequency(T_room)
print(f"300 K coherent period at exact resonance: {period*1e9:.1f} ns")
print(f"temperature where frequency equals hopping rate: {T_cross:.1f} K")
print(f"two local modes, S=1 each: exact gap/(2V) {gap_local:.5f}")
print(f"common shift only: exact gap/(2V) {gap_common:.5f}")
for n, value in enumerate(doublets):
    print(f"one mode, doublet n={n}: signed gap / (2V exp(-S/2)) "
          f"{value:.3f}")
print(f"one 60 meV mode, 300 K: mean D {mean_D:.3e}, "
      f"rms diagonal D {np.sqrt(mean_D2):.3e}")
for count in (1, 100, 10000):
    print(f"{count} modes, 300 K: relative spread of coupling "
          f"{relative_spread(count, T_room):.4g}")
print(f"{modes} modes, {samples} random samples: mean/formula "
      f"{sampled.mean():.4f}, spread {sampled.std():.4f}")
print(f"{modes} modes: predicted spread {spread:.4f}")
print(f"exact/dressed T=0 gap at V={V*1e3:.0f} meV: {ratio_example:.6f}")
print(f"exact/dressed T=0 gap at V={2*V*1e3:.0f} meV: {ratio_double:.6f}")
print(f"exact/dressed T=0 gap at V={3*E_mid*1e3:.0f} meV: "
      f"{ratio_large:.3f}")
print(f"trap distance: {distance_nm:.1f} nm; field: {field_MV_cm:.1f} MV/cm")
print(f"bias for field along the pair: {bias*1e3:.1f} meV")
print(f"largest coherent transfer with this bias, 300 K: {max_transfer:.2e}")
print(f"field giving bias 2V_eff at 300 K: {field_limit:.3f} V/cm")
print(f"downhill hopping with this bias, 300 K: "
      f"{hopping(T_room, bias):.3e} 1/s")
print(f"occupied-mode frequency ratio {soft:.1f}: T=0 V_eff changes by "
      f"factor {soft_factor:.3f}")
print(f"extra soft mode S={S_extra:.1f}, {E_extra*1e3:.0f} meV, 300 K: "
      f"mean D {extra_factor:.3f}")
print(f"doubled S, 300 K: V_eff {V*overlap(T_room, 2)*1e9:.3e} neV")
print(f"barrier estimate: mass {mass:.1f} m_e, depth {depth:.1f} eV, "
      f"decay {kappa:.2f} 1/nm")
print(f"V decay factor over the distance: {np.exp(-kappa*distance_nm):.2e}")
print(f"exponential V factor for 0.1 nm closer traps: {np.exp(0.1*kappa):.2f}")
print("all assertions hold")
```

It prints:

```
bare coupling V: 3.00 meV
Huang-Rhys factor per trap: 10.0; relative total S: 20.0
phonon band: 40 to 80 meV, centre 60 meV
relaxation energy per trap: 0.60 eV
total relaxation energy of transfer: 1.20 eV
T=0 overlap exp(-S/2): 4.5400e-05
T=0 V_eff: 136.20 neV
T=0 zero-phonon share of strength: 2.061e-09
T=0 mean number of phonons in D|0>: 20.000
T=77 K: overlap 4.5158e-05, V_eff 135.5 neV
T=77 K: coherent angular frequency 4.116e+08 1/s, hopping 4.635e+02 1/s
T=300 K: overlap 4.2726e-06, V_eff 12.82 neV
T=300 K: coherent angular frequency 3.895e+07 1/s, hopping 4.784e+06 1/s
T=400 K: overlap 4.9693e-07, V_eff 1.491 neV
T=400 K: coherent angular frequency 4.530e+06 1/s, hopping 3.648e+07 1/s
300 K coherent period at exact resonance: 161.3 ns
temperature where frequency equals hopping rate: 348.6 K
two local modes, S=1 each: exact gap/(2V) 0.36786
common shift only: exact gap/(2V) 1.00000
one mode, doublet n=0: signed gap / (2V exp(-S/2)) 1.000
one mode, doublet n=1: signed gap / (2V exp(-S/2)) -19.000
one mode, doublet n=2: signed gap / (2V exp(-S/2)) 161.003
one mode, doublet n=3: signed gap / (2V exp(-S/2)) -792.346
one 60 meV mode, 300 K: mean D 5.145e-06, rms diagonal D 1.762e-03
1 modes, 300 K: relative spread of coupling 342.6
100 modes, 300 K: relative spread of coupling 0.9303
10000 modes, 300 K: relative spread of coupling 0.07918
4000 modes, 500 random samples: mean/formula 1.0090, spread 0.1176
4000 modes: predicted spread 0.1255
exact/dressed T=0 gap at V=3 meV: 1.000442
exact/dressed T=0 gap at V=6 meV: 1.001769
exact/dressed T=0 gap at V=180 meV: 4.142
trap distance: 1.0 nm; field: 1.0 MV/cm
bias for field along the pair: 100.0 meV
largest coherent transfer with this bias, 300 K: 6.57e-14
field giving bias 2V_eff at 300 K: 0.256 V/cm
downhill hopping with this bias, 300 K: 2.939e+07 1/s
occupied-mode frequency ratio 0.8: T=0 V_eff changes by factor 3.019
extra soft mode S=0.5, 10 meV, 300 K: mean D 0.270
doubled S, 300 K: V_eff 5.476e-05 neV
barrier estimate: mass 0.5 m_e, depth 2.5 eV, decay 5.73 1/nm
V decay factor over the distance: 3.25e-03
exponential V factor for 0.1 nm closer traps: 1.77
all assertions hold
```
